Dear colleague,

A broad band of correlated centres at the Si/SiO₂ interface answers two questions differently: how many electrons it takes up when the Fermi level moves, and how many unpaired spins it holds. The first answer depends on the density of orbitals alone. The second depends also on the correlation energy $U$ and on the temperature $T$. For a flat density $g_0$ of orbital energies, the density $n_1$ of singly occupied centres will come out as

$$
n_1\to\begin{cases} g_0U, & U\gg kT,\\ 2g_0kT, & U=0,\\ \pi g_0kT\,e^{-|U|/2kT}, & U<0,\ |U|\gg kT,\end{cases}
$$

while the thermodynamic density of states is $2g_0$ in all three cases. Here is the full derivation, with a closed form that joins the three lines.

## Premises

1. Each centre has one orbital of energy $\varepsilon$. It can be empty, hold one electron of either spin, or hold two electrons of opposite spin. The energies of these states are $0$, $\varepsilon$ (twice) and $2\varepsilon+U$. The correlation energy $U$ is the same for all centres and may have either sign.
2. The centres are independent of one another and in equilibrium with the silicon at temperature $T$ and Fermi level $\mu$. Both $\varepsilon$ and $\mu$ are counted from the same band edge at the interface.
3. There are $g_0\,d\varepsilon$ centres per unit area with orbital energy in $d\varepsilon$. Thus $g_0$ counts orbitals, not spin states. I first let the flat band extend without limit on both sides of $\mu$, and restore its edges later.
4. A single electron carries a moment $\pm\mu_B$ along the magnetic field. Empty and doubly occupied centres carry none.
5. Neither $g_0$ nor $U$ depends on temperature or field.

## One centre

Write $x=(\varepsilon-\mu)/kT$ and $u=U/kT$. The grand partition function of one centre is the sum of the weights of its four states,

$$
Z=1+2e^{-x}+e^{-2x-u}. \tag{1}
$$

The probability of single occupation is the middle term divided by the sum:

$$
p_1=\frac{2e^{-x}}{1+2e^{-x}+e^{-2x-u}}. \tag{2}
$$

This becomes symmetric if energies are counted from the point where the empty and the doubly occupied state have equal weight. That point is $2x+u=0$, so I define

$$
y=x+\frac u2=\frac{\varepsilon-\mu+U/2}{kT},\qquad c=e^{u/2}=e^{U/2kT}. \tag{3}
$$

Then $e^{-x}=c\,e^{-y}$ and $e^{-2x-u}=e^{-2y}$. Dividing numerator and denominator of (2) by $2e^{-y}$ gives

$$
p_1=\frac{c}{c+\cosh y}. \tag{4}
$$

The mean number of electrons follows from the same weights:

$$
\langle N\rangle=\frac{2e^{-x}+2e^{-2x-u}}{Z}=1-\frac{\sinh y}{c+\cosh y}. \tag{5}
$$

It runs from 2 for orbitals far below the Fermi level to 0 for orbitals far above it.

Equation (4) already shows the role of the sign of $U$. At $y=0$ the probability has its maximum, $c/(1+c)$. For large positive $u$ this is close to 1, and $p_1$ stays close to 1 as long as $\cosh y\ll c$. For large negative $u$ even the maximum is close to $c=e^{-|U|/2kT}$. At that point the empty centre and the pair have equal weight, and a single electron costs $|U|/2$ more than either.

## Summing over the band

At fixed $\mu$ and $T$, $d\varepsilon=kT\,dy$. Hence

$$
n_1=g_0\int_{-\infty}^{\infty}p_1\,d\varepsilon=g_0kT\,J(c),\qquad J(c)=\int_{-\infty}^{\infty}\frac{c\,dy}{c+\cosh y}. \tag{6}
$$

The Fermi level has dropped out, because a shift of $\mu$ is a shift of the integration variable.

To do the integral, put $s=e^{-y}$, so that $dy=-ds/s$ and $\cosh y=(s+1/s)/2$:

$$
J(c)=2c\int_0^\infty\frac{ds}{s^2+2cs+1}. \tag{7}
$$

The denominator is $(s+c)^2+1-c^2$. The sign of $1-c^2$, which is opposite to the sign of $U$, decides the form of the answer.

**Negative $U$, $c<1$.** An antiderivative of $1/(s^2+2cs+1)$ is

$$
\frac{1}{\sqrt{1-c^2}}\arctan\frac{s+c}{\sqrt{1-c^2}} .
$$

Between $0$ and $\infty$ the arctangent grows by $\pi/2-\arcsin c=\arccos c$. With $\theta=\arccos c$,

$$
J=\frac{2c\arccos c}{\sqrt{1-c^2}}=2\theta\cot\theta,\qquad \cos\theta=e^{-|U|/2kT}. \tag{8}
$$

**Zero $U$, $c=1$.** The denominator is $(s+1)^2$, the integral is 1, and $J=2$.

**Positive $U$, $c>1$.** With $w=\sqrt{c^2-1}$ an antiderivative is

$$
\frac1{2w}\ln\frac{s+c-w}{s+c+w}.
$$

It vanishes at infinity. Its value at $s=0$, subtracted, leaves $\frac{1}{2w}\ln\frac{c+w}{c-w}$. Since $(c+w)(c-w)=1$, this equals $\frac1w\ln(c+w)=\frac1w\,\mathrm{arcosh}\,c$. With $\eta=\mathrm{arcosh}\,c$,

$$
J=\frac{2c\,\mathrm{arcosh}\,c}{\sqrt{c^2-1}}=2\eta\coth\eta,\qquad \cosh\eta=e^{U/2kT}. \tag{9}
$$

Both branches tend to 2 as $U\to0$, because $\theta\cot\theta\to1$ and $\eta\coth\eta\to1$. The spin density is therefore continuous through $U=0$. It also rises steadily with $U$ at fixed temperature, since $p_1$ in (4) rises with $c$ at every $y$.

## The three regimes, with bounds

**Positive $U$.** From (9), $u=2\ln\cosh\eta$. The excess of $J$ over $u$ is

$$
J-u=2\left(\eta\coth\eta-\ln\cosh\eta\right),\qquad
\frac{d(J-u)}{d\eta}=\frac{2(\tanh\eta-\eta)}{\sinh^2\eta}<0 .
$$

The derivative is negative because $\tanh\eta<\eta$ for $\eta>0$. So the excess falls steadily from its value 2 at $\eta=0$. For large $\eta$, $\eta\coth\eta-\eta\to0$ and $\ln\cosh\eta-\eta\to-\ln2$, so the excess tends to $2\ln2$. Multiplying by $g_0kT$,

$$
g_0\left(U+2kT\ln2\right)<n_1<g_0\left(U+2kT\right),\qquad U>0. \tag{10}
$$

For $U\gg kT$ both bounds are dominated by $g_0U$, which is the first regime. Its origin is the window $\mu-U<\varepsilon<\mu$. There the first electron lowers the grand-canonical energy and the second would raise it. The lower bound is also the limiting form. Its logarithmic term comes from the two spin states of the singly occupied centre. Near the upper end of the window the weight of the pair drops out of (2), and $p_1=2e^{-x}/(1+2e^{-x})=1/(1+e^{x-\ln2})$. Near the lower end the weight of the empty state drops out, and $p_1=1/(1+e^{-x-u-\ln2})$. Each end is thus a Fermi step displaced outward by $kT\ln2$.

**Zero $U$.** Here $J=2$, and (6) gives

$$
n_1=2g_0kT. \tag{11}
$$

As a check, at $U=0$ the two spin states fill independently with Fermi probability $f=1/(e^x+1)$. Then $p_1=2f(1-f)$, and since $f(1-f)=-df/dx$, its integral over $x$ is 2.

**Negative $U$.** Equation (8) reads $J=2c\,\theta/\sin\theta$ with $0<\theta<\pi/2$. The ratio $\theta/\sin\theta$ rises with $\theta$, because $\tan\theta>\theta$. It runs from 1 to $\pi/2$. Therefore

$$
2g_0kT\,e^{-|U|/2kT}<n_1<\pi g_0kT\,e^{-|U|/2kT},\qquad U<0. \tag{12}
$$

For $|U|\gg kT$, $c\to0$ and $\theta\to\pi/2$, so $n_1$ approaches the upper bound. This is the third regime. The factor $\pi$ can be traced in (4): for small $c$ the probability becomes $c/\cosh y$, and the integral of $1/\cosh y$ over all $y$ is $\pi$.

## From spin density to susceptibility

In a field $B$ the two singly occupied states have energies $\varepsilon\mp\mu_BB$. With $b=\mu_BB/kT$ their weights are $e^{-x\pm b}$, and (1) becomes

$$
Z_B=1+2e^{-x}\cosh b+e^{-2x-u}.
$$

This is the old expression with $c$ replaced by $c\cosh b$ at fixed $y$. The mean moment of one centre is $\mu_B$ times the difference of the two spin probabilities:

$$
\mu_B\,\frac{2e^{-x}\sinh b}{Z_B}=\mu_B\tanh b\;\frac{c\cosh b}{c\cosh b+\cosh y}.
$$

Integration over the band gives the moment per unit area,

$$
m=\mu_B\,g_0kT\,\tanh b\;J(c\cosh b). \tag{13}
$$

It does not contain $\mu$, so it makes no difference whether the Fermi level or the electron number is held fixed when the field is applied. To first order in $B$, $\tanh b=b$ and $\cosh b=1$. The zero-field response $\kappa=\partial m/\partial B$ is therefore

$$
\kappa=\frac{\mu_B^2\,n_1}{kT}=\mu_B^2\,g_0\,J(c). \tag{14}
$$

The sheet susceptibility in SI units is $\mu_0\kappa$, a length. The three regimes give

$$
\kappa\to\begin{cases}\mu_B^2g_0\left(\dfrac{U}{kT}+2\ln2\right), & U\gg kT,\\ 2\mu_B^2g_0, & U=0,\\ \pi\mu_B^2g_0\,e^{-|U|/2kT}, & U<0,\ |U|\gg kT.\end{cases} \tag{15}
$$

The first line is a Curie law, proportional to $1/T$, plus a constant. The second is independent of temperature, as for Pauli paramagnetism. The third is exponentially suppressed.

These forms tell you what to plot. In the first regime, $\kappa$ against $1/T$ is a straight line with slope $\mu_B^2g_0U/k$ and intercept $2\ln2\,\mu_B^2g_0$. Slope divided by intercept is $U/(2k\ln2)$, from which $g_0$ has cancelled. In the third regime, $\ln\kappa$ against $1/T$ has slope $-|U|/2k$: the activation energy is half of $|U|$.

## The thermodynamic density of states

For the electron count I give the band its edges, $E_1$ below and $E_2$ above the Fermi level. The number of electrons per unit area is

$$
n=g_0\int_{E_1}^{E_2}\langle N\rangle\,d\varepsilon .
$$

By (5), $\langle N\rangle$ depends on $\varepsilon$ and $\mu$ through their difference. Hence $\partial\langle N\rangle/\partial\mu=-\partial\langle N\rangle/\partial\varepsilon$, and the integral can be done at once:

$$
\frac{\partial n}{\partial\mu}=g_0\left[\langle N\rangle_{E_1}-\langle N\rangle_{E_2}\right]\to2g_0. \tag{16}
$$

The limit holds when the lower edge is doubly occupied and the upper edge empty. Neither $U$ nor $T$ survives in it. Combining (14) and (16),

$$
\frac{\kappa}{\mu_B^2\,\partial n/\partial\mu}=\frac{J(c)}{2}. \tag{17}
$$

This ratio is 1 at $U=0$, larger for positive $U$ and smaller for negative $U$. A vanishing spin response thus does not imply a vanishing charge response: with negative $U$ the band still takes up $2g_0$ electrons per unit energy, as pairs.

## What the band edges cost

The edges also cut the integral (6), and the loss can be bounded. From (2), $p_1\le2e^{-x}$, since the denominator is at least 1. Likewise $p_1\le2e^{x+u}$, since the denominator is at least $e^{-2x-u}$. Integrating the first bound above $E_2$ and the second below $E_1$, the part of $n_1$ that is lost is at most

$$
\Delta n_1=2g_0kT\left[e^{-(E_2-\mu)/kT}+e^{-(\mu-E_1-U)/kT}\right]. \tag{18}
$$

The loss is small compared with $g_0kT$ when the upper edge lies many $kT$ above $\mu$ and the lower edge many $kT$ below $\mu-U$.

## A numerical illustration

Take a model Si/SiO₂ interface at 300 K whose orbital energies fill the silicon gap uniformly. The gap is 1.12 eV (compiled value at this temperature, listed by Wing 2021). The density of orbitals is assumed to be $g_0=$ 10¹² cm⁻² eV⁻¹, and the Fermi level is placed at midgap. I compare three assumed correlation energies: +0.2 eV, zero and −0.2 eV. The thermal energy is $kT=$ 25.9 meV.

The spin densities follow from (6) with (9), (11) and (8). The third column holds the limiting formulas $g_0U$, $2g_0kT$ and $\pi g_0kT\,e^{-|U|/2kT}$, and the last column is the ratio (17).

| $U$ (eV) | $n_1$ (cm⁻²) | limiting formula (cm⁻²) | $J/2$ |
|---|---|---|---|
| +0.2 | 2.36 × 10¹¹ | 2.00 × 10¹¹ | 4.56 |
| 0 | 5.17 × 10¹⁰ | 5.17 × 10¹⁰ | 1 |
| −0.2 | 1.67 × 10⁹ | 1.70 × 10⁹ | 0.0324 |

In the first row, adding the logarithmic term of (10) to $g_0U$ raises the limiting value to 2.36 × 10¹¹ cm⁻². The bound (18), divided by $n_1$, is largest in the first row, where it is 1.96 × 10⁻⁷; the edges of the gap therefore leave the three printed figures unchanged.

Reversing the sign of $U$ in this model changes the spin density by a factor of 141. The thermodynamic density of states, meanwhile, is 2.00 × 10¹² cm⁻² eV⁻¹ in all three rows, to the figures printed.